# AlGaN thickness at which surface donors start a GaN electron gas

## Question

I have an undoped AlGaN barrier on thick GaN, with no gate. The free AlGaN surface has donor states 1.65 eV below the AlGaN conduction edge. The conduction-band offset is 0.45 eV, the relative permittivity is 9.5, and the polarisation charge at the interface is $1.6\times10^{13}$ e/cm². I want the barrier thickness at which the donors begin to fill an electron gas in the GaN.

I divided the donor depth by the field in the barrier and got $1.65\ \mathrm{V}/(3.048\ \mathrm{MV/cm})=5.4$ nm. That makes no use of the offset. Should it be added to the donor depth, subtracted from it, or left out? I also don't see why there is a threshold at all: if the polarisation charge attracts electrons, why doesn't a very thin barrier already have some? And does the answer survive quantum confinement and room temperature?

## Answer

The offset is subtracted. The donor depth is measured from the AlGaN conduction edge, but the electron ends up in GaN, whose conduction edge is lower. The offset therefore pays part of the cost of leaving the donor, and the barrier field has to supply the rest.

### The field in the barrier

Put the surface at $z=-t$, the interface at $z=0$ and the GaN at $z>0$. Let $e>0$ be the elementary charge, $\sigma$ the number of positive polarisation charges per area at the interface, and $\varepsilon=\varepsilon_r\varepsilon_0$, taken equal in both layers. Here $\sigma$ is the net interface charge, which comes from the difference between the polarisations of the two layers.

Before any electrons move, assume that the GaN is field-free. Gauss's law at the interface then reads

$$
\varepsilon\mathcal E_{\rm GaN}-\varepsilon\mathcal E_{\rm barrier}=e\sigma,
\qquad \mathcal E_{\rm GaN}=0
\quad\Rightarrow\quad
\mathcal E_{\rm barrier}=-\frac{e\sigma}{\varepsilon}.
$$

The field points towards the surface. With no field outside the sample, the net surface charge must be $-e\sigma$. This net charge includes whatever screens the polarisation of the thick GaN.

An electron has potential energy $-e\phi$, and $\mathcal E=-d\phi/dz$, so the conduction edge obeys $dE_C/dz=e\mathcal E$. In the barrier its slope is $-e^2\sigma/\varepsilon$: it falls towards the interface and rises towards the surface. With $F=e\sigma/\varepsilon$ for the magnitude of the field, the rise across the barrier is $eFt$. For your data

$$
F=\frac{(1.6022\times10^{-19}\ \mathrm C)(1.6\times10^{17}\ \mathrm{m^{-2}})}
{9.5\,(8.854\times10^{-12}\ \mathrm{F/m})}
=3.048\ \mathrm{MV/cm}.
$$

Since 1 MV/cm is 0.1 V/nm, each nanometre of barrier lifts the surface by about 0.305 eV.

### Where the donor level lies

Measure energies from the GaN conduction edge at the interface. Going from GaN into AlGaN, the edge steps up by $\Delta E_C$. It then rises by $eFt$ on the way to the surface. The donor level lies $E_D$ below the surface edge:

$$
E_{\rm donor}(t)=\Delta E_C+eFt-E_D .
$$

In a very thin barrier this is $\Delta E_C-E_D=-1.20$ eV. The donor electrons are well below the lowest conduction state in GaN, and at zero temperature they stay where they are. The polarisation charge does attract them, but the energy gained in crossing the barrier is proportional to its thickness. That is the origin of the threshold.

Transfer becomes possible when $E_{\rm donor}(t_c)=0$:

$$
eFt_c=E_D-\Delta E_C
\quad\Rightarrow\quad
\boxed{t_c=\frac{\varepsilon\,(E_D-\Delta E_C)}{e^2\sigma}}
$$

with the energies in joules. Numerically,

$$
t_c=\frac{1.65-0.45}{0.3048}\ \mathrm{nm}
=\frac{1.20}{0.3048}\ \mathrm{nm}=3.9\ \mathrm{nm}
\quad(39\ \text{Å}).
$$

The same threshold can be found by adding the potentials of the two charged planes. A plane at $z_0$ with $s$ positive charges per area gives an electron the energy $e^2s|z-z_0|/(2\varepsilon)$, up to a constant. Summing this for $-\sigma$ at the surface and $+\sigma$ at the interface, and searching for the thickness at which the levels meet, gives 3.938 nm, as does the formula. In the GaN the two contributions have opposite slopes and cancel, which is the field-free condition again.

Your 5.4 nm is the thickness for zero offset. If $\Delta E_C\ge E_D$, the formula gives no positive threshold: the donors would lie at or above the GaN edge even without a field.

### What happens beyond the threshold

Let $n$ electrons per area move from the donors to the interface. The surface charge becomes $-e(\sigma-n)$ and the charge at the interface $+e(\sigma-n)$. The barrier field falls to $e(\sigma-n)/\varepsilon$, and the field energy per area is

$$
\frac{\varepsilon}{2}\left[\frac{e(\sigma-n)}{\varepsilon}\right]^2t
=\frac{e^2t}{2\varepsilon}(\sigma-n)^2 .
$$

Without the field, each transfer costs $E_D-\Delta E_C$. If the kinetic energy and finite width of the electron gas are neglected, the total change is

$$
U(n)=n(E_D-\Delta E_C)+\frac{e^2t}{2\varepsilon}\left[(\sigma-n)^2-\sigma^2\right].
$$

Its derivative is

$$
\frac{dU}{dn}=E_D-\Delta E_C-\frac{e^2t}{\varepsilon}(\sigma-n)
=\frac{e^2}{\varepsilon}\left[\sigma t_c-(\sigma-n)t\right],
$$

where the second form uses $E_D-\Delta E_C=e^2\sigma t_c/\varepsilon$. The second derivative, $e^2t/\varepsilon$, is positive, so there is one minimum. For $t<t_c$ the slope is already positive at $n=0$, and no electrons move. For $t>t_c$ the slope vanishes at $(\sigma-n)t=\sigma t_c$, or

$$
n=\sigma\left(1-\frac{t_c}{t}\right).
$$

A 5 nm barrier gives $1.6\times10^{13}(1-3.938/5)=3.4\times10^{12}$ cm⁻². At 10 nm the result is $9.7\times10^{12}$ cm⁻², and at 20 nm it is $1.28\times10^{13}$ cm⁻². Confinement and kinetic energy, neglected here, lower all three values, and the relative error is largest near the onset. A direct numerical minimisation of the energy, with the field part summed over pairs of charged planes, was tested against this law at these thicknesses and at 3 nm, where $n=0$.

The density approaches $\sigma$ in a thick barrier because each transferred electron weakens the field that drives the next transfer. The law requires at least $n$ donors per area. If they run out, the density stops at the donor density instead.

### Does confinement move the onset?

In this model at zero temperature, confinement slows the filling but does not move its starting point. Let the Fermi level lie $\delta(n)$ above the GaN edge at the interface. While the donors are partly filled, their level is at the Fermi level:

$$
\Delta E_C+\frac{e^2(\sigma-n)t}{\varepsilon}-E_D=\delta(n),
$$

so that

$$
t(n)=\frac{\varepsilon\,[E_D-\Delta E_C+\delta(n)]}{e^2(\sigma-n)} .
$$

With one occupied subband, $\delta=E_0+\pi\hbar^2n/m$. The second term is the density divided by the two-dimensional density of states, $m/(\pi\hbar^2)$, which includes both spins.

The ground energy $E_0$ also vanishes with $n$, because the electrons make their own well. By Gauss's law the slope of the well at the interface is $e^2n/\varepsilon$. Choose a length $L$ for which the kinetic and potential scales are equal:

$$
\frac{\hbar^2}{2mL^2}=\frac{e^2nL}{\varepsilon}
\quad\Rightarrow\quad
L=\left(\frac{\hbar^2\varepsilon}{2me^2n}\right)^{1/3}.
$$

With $z=Lu$ and energies in units of $\hbar^2/(2mL^2)$, the Schrödinger and Poisson equations become

$$
-\psi''+v\psi=\eta\psi,\qquad v''=-|\psi|^2,\qquad v(0)=0,\quad v'(0)=1,
$$

with $\psi(0)=0$ for a hard wall and $\int|\psi|^2du=1$. No parameter is left, so $\eta$ is a pure number and

$$
E_0=\eta\,\frac{\hbar^2}{2mL^2}
=\eta\left(\frac{\hbar^2}{2m}\right)^{1/3}
\left(\frac{e^2n}{\varepsilon}\right)^{2/3}.
$$

Hence $\delta\to0$ and $t(n)\to t_c$ as $n\to0$. A self-consistent solution with a rough mass of 0.20 electron masses gives:

| $n$ (cm⁻²) | $E_0$ (meV) | $\delta$ (meV) | $t(n)$ (nm) |
|---|---:|---:|---:|
| $1\times10^{10}$ | 3.8 | 3.9 | 3.95 |
| $1\times10^{11}$ | 17.6 | 18.8 | 4.02 |
| $3\times10^{11}$ | 36.7 | 40.3 | 4.15 |

The tenfold increase in density between the first two rows multiplies $E_0$ by 4.641, against $10^{2/3}=4.642$. This is a mean-field (Hartree) result. It omits exchange, correlation, disorder and penetration into the barrier, so the lowest density illustrates the limit and does not predict a real dilute gas.

The same scaling shows how much confinement matters at higher density. At $n=1.9\times10^{12}$ cm⁻² it gives $E_0\approx0.13$ eV and $\delta\approx0.15$ eV, which corresponds to a barrier of about 5 nm. The simple law gave $3.4\times10^{12}$ cm⁻² at that thickness, nearly twice as much. This stretches the one-subband picture: the self-made well flattens out only $0.26\,\hbar^2/(2mL^2)$ above $E_0$, and above about $7\times10^{11}$ cm⁻² the Fermi level passes that rim, so a few per cent of the electrons spill into extended states. A Hartree solution that includes them still gives $1.9\times10^{12}$ cm⁻² at 5 nm for a hard wall, and $2.0\times10^{12}$ cm⁻² when the wave function may enter the 0.45 eV barrier.

### A buffer that is not field-free

Now suppose that the GaN buffer holds $N_b$ negative charges per area, for example on filled acceptors, and that they lie deeper than the electron well. The surface donors must supply these charges before they supply the electron gas. Their first ionisation and the first filling of the gas are then separate events.

Gauss's law gives a field $F_b=eN_b/\varepsilon$ in the GaN near the interface and reduces the barrier field to $e(\sigma-N_b)/\varepsilon$. The well now has a slope even when it is empty. For the potential $eF_bz$ with a hard wall, let $\ell=[\hbar^2/(2meF_b)]^{1/3}$ and $x=z/\ell-E/(eF_b\ell)$. The Schrödinger equation becomes $\psi''(x)=x\psi(x)$, whose decaying solution is the Airy function. Its first zero, at $x=-2.338$, must lie at the wall, so

$$
E_b=2.338\,eF_b\ell
=2.338\left(\frac{\hbar^2}{2m}\right)^{1/3}(eF_b)^{2/3}.
$$

For a chosen $N_b=3\times10^{11}$ cm⁻², the buffer field is 0.057 MV/cm and $E_b=43$ meV. The donor level must reach this energy instead of zero:

$$
t_b=\frac{1.20+0.043}{0.3048\,(1-0.3/16)}\ \mathrm{nm}=4.16\ \mathrm{nm}.
$$

The onset moves up by 0.22 nm. The weaker barrier field and the raised ground level act in the same direction.

### Room temperature

At finite temperature there is no sharp threshold, since some electrons are thermally excited from the donors in a thinner barrier too. One can still ask where a stated small density appears. Take $n=1\times10^{11}$ cm⁻² at 300 K, with a field-free buffer and a chosen donor density $N_D=5\times10^{13}$ cm⁻².

Treat the electrons as a classical gas in thick GaN. Let $V(z)$ be their potential energy, with $V(0)=0$, and $\rho(z)$ their volume density. Then

$$
\rho=\rho(0)e^{-V/kT},\qquad
V''=-\frac{e^2\rho}{\varepsilon},\qquad
V'(0)=\frac{e^2n}{\varepsilon},\qquad V'(\infty)=0 .
$$

Multiply Poisson's equation by $V'$ and use $\rho V'=-kT\rho'$:

$$
\frac12\frac{d(V')^2}{dz}=\frac{e^2kT}{\varepsilon}\frac{d\rho}{dz}.
$$

Integration from the interface to infinity, where both $V'$ and $\rho$ vanish, gives

$$
\rho(0)=\frac{\varepsilon V'(0)^2}{2e^2kT}=\frac{e^2n^2}{2\varepsilon kT}
=3.7\times10^{16}\ \mathrm{cm^{-3}} .
$$

The effective density of states of the band is $N_c=2.24\times10^{18}$ cm⁻³, much larger, so Boltzmann statistics are adequate. With $kT=25.85$ meV the Fermi level, relative to the GaN edge at the interface, is

$$
\mu=kT\ln\frac{\rho(0)}{N_c}=-106\ \mathrm{meV}.
$$

A neutral donor has two spin states and an ionised one has a single state, so

$$
\frac{N_D-n}{n}=2e^{(\mu-E_{\rm donor})/kT}
\quad\Rightarrow\quad
E_{\rm donor}=\mu-kT\ln\frac{N_D-n}{2n}=-249\ \mathrm{meV}.
$$

The donor level can therefore lie a quarter of an electronvolt below the GaN edge and still supply this density. Inserting it in the level equation gives

$$
t=\frac{1.20-0.249}{0.3048\,(1-0.1/16)}\ \mathrm{nm}=3.1\ \mathrm{nm}.
$$

This is 0.8 nm below the zero-temperature onset, the largest of the shifts estimated here. It depends on the density chosen as "visible" and on $N_D$. For $N_D\gg n$, ten times more donors would lower the required donor level by $kT\ln10\approx60$ meV and the thickness by about another 0.2 nm.

The estimate neglects confinement, although the Hartree ground energy at this density, 17.6 meV, is not small compared with $kT$. The effect on the result is nevertheless small, because most of the thermal gas lies far from the wall: a hard-wall Schrödinger–Poisson solution at 300 K raises $\mu$ by about 4 meV and the thickness by about 0.01 nm. It also assumes a wide, empty buffer. Integrating from any $z$ to infinity gives $\rho=\varepsilon V'^2/(2e^2kT)$, so $V''=-V'^2/(2kT)$ and $V'(z)=V'(0)/(1+z/b)$ with $b=2kT/V'(0)=27$ nm. By Gauss's law the fraction of the gas beyond $z$ is $V'(z)/V'(0)$, so half of it lies beyond 27 nm from the interface. Buffer charge would compress that gas, so the thermal and buffer shifts should not simply be added.

### Could the electrons come from somewhere else?

Without surface donors, the surface valence band could be the source. Its top must then reach the GaN conduction edge, which requires $\Delta E_C+eFt=E_g$, with $E_g$ the AlGaN gap. For a rough gap of 4.1 eV,

$$
t=\frac{4.1-0.45}{0.3048}\ \mathrm{nm}=12\ \mathrm{nm}.
$$

This neglects the confinement of the holes left at the surface, which would add roughly another 1 nm for a hole mass of 1 to 2 electron masses (1.2 to 0.9 nm from the Airy formula above). The donors act first because their electrons start much higher in energy than the valence band.

### How this compares with a real layer

Your parameters are roughly those of AlGaN with about 30% aluminium on GaN. A 20 nm transistor barrier would be well above this threshold. The least secure assumption is the single sharp donor level, since real surface states can be spread in energy and depend on surface treatment. With the other inputs fixed, a donor 0.10 eV deeper moves the onset from 3.94 to 4.27 nm. A polarisation charge 10% larger moves it to 3.58 nm. The onset is also proportional to $\varepsilon$: the field lies along the c axis, where the static permittivity is often quoted nearer 10.3 than 9.5, and that value gives 4.27 nm. Even the first decimal of the model result is therefore uncertain for a particular wafer. A metal gate changes the problem, because the metal can supply electrons and sets the surface barrier.

Two other concerns can be sized. The first is whether electrons can cross the barrier in a reasonable time. At onset, an electron at the GaN edge energy sees a barrier that falls from $E_D$ at the surface to $\Delta E_C$ at the interface. With $y$ the distance from the interface, the WKB exponent is

$$
S=\frac{2}{\hbar}\int_0^{t_c}\sqrt{2m(\Delta E_C+eFy)}\,dy
=\frac{4\sqrt{2m}}{3\hbar eF}\left(E_D^{3/2}-\Delta E_C^{3/2}\right)=18.2 .
$$

With a chosen attempt rate of $10^{13}$ s⁻¹, the transfer time $e^{S}/(10^{13}\ \mathrm{s^{-1}})$ is about 8 µs. This is a rough estimate: a mass of 0.25 instead of 0.20 electron masses would give about 70 µs. It still makes equilibrium between donors and GaN plausible at this thickness. For much thicker barriers the last part of the transfer becomes slow. In the simple law the voltage drop stays at 1.20 V beyond the onset, so $S$ grows in proportion to $t$. At 10 nm it is about 46, and the transfer time is of the order of $10^7$ s, but this holds only for the last electrons, at the final and weakest field. Filling starts at the full field, where the barrier is a triangle 5.4 nm wide and $S\approx21$. With the same attempt rate and $N_D=5\times10^{13}$ cm⁻², a 10 nm barrier reaches 80% of the simple-law density in minutes and 90% in a few hours. A 20 nm barrier reaches half within seconds but needs about $10^{10}$ s for 80%. The equilibrium density given above for 20 nm therefore assumes that the charge was exchanged in some other way, for example over the barrier while the sample was still hot from growth. All these times use a parabolic band, which overestimates $S$ for a level 1.65 eV into the gap; a two-band dispersion lowers it by about 15%.

The second concern is breakdown, since 3 MV/cm is a large field. The voltage drop at onset is only 1.20 V, however. An electron starting at rest at the surface conduction edge gains 1.20 eV from the field and 0.45 eV from the offset, or 1.65 eV in total. That is below the rough GaN gap of 3.4 eV, so it cannot create an electron–hole pair across the gap by impact. This argument does not exclude leakage through defects.

The numerical output below lists the main values.

## Numbers as computed

```
Donor depth: 1.65 eV
Conduction-band offset: 0.45 eV
Relative permittivity: 9.5
Polarisation charge: 1.60e+13 e/cm^2
Barrier field before transfer: 3.048 MV/cm
Energy to be supplied by field: 1.20 eV
Onset thickness, formula: 3.938 nm = 39.4 angstrom
Onset thickness, charged planes: 3.938 nm
Simple-law density at 3 nm: 0.00e+00 cm^-2
Simple-law density at 5 nm: 3.40e+12 cm^-2
Simple-law density at 10 nm: 9.70e+12 cm^-2
Simple-law density at 20 nm: 1.28e+13 cm^-2
Onset, donor depth raised 0.10 eV: 4.266 nm
Onset, polarisation charge raised 10%: 3.580 nm
Rough effective mass: 0.20 electron masses
Hartree, n=1e+10 cm^-2: ground energy 3.80 meV, Fermi energy 3.92 meV, thickness 3.953 nm
Hartree, n=1e+11 cm^-2: ground energy 17.64 meV, Fermi energy 18.84 meV, thickness 4.024 nm
Hartree, n=3e+11 cm^-2: ground energy 36.69 meV, Fermi energy 40.28 meV, thickness 4.147 nm
Hartree energy ratio for tenfold density: 4.641
Two-thirds-power ratio: 4.642
Chosen negative buffer charge: 3.0e+11 e/cm^2
Buffer field in GaN: 0.0571 MV/cm
Empty-well ground energy: 43.0 meV
Onset with buffer charge: 4.157 nm
Temperature: 300 K; thermal energy: 25.85 meV
Chosen donor density: 5.0e+13 cm^-2
Stated small electron density: 1.0e+11 cm^-2
Electron density at interface: 3.68e+16 cm^-3
Effective band density: 2.24e+18 cm^-3
Length holding half the thermal gas: 27.1 nm
Fermi level from GaN edge at 300 K: -106.2 meV
Donor level from GaN edge at 300 K: -248.9 meV
Thickness for small density at 300 K: 3.140 nm
Thermal thickness minus zero-T onset: -0.797 nm
Rough AlGaN gap: 4.1 eV
Onset from valence band without donors: 11.98 nm
Chosen tunnelling attempt rate: 1e+13 s^-1
WKB exponent: 18.22
Estimated transfer time: 8.2e-06 s
Barrier voltage drop at onset: 1.20 V
Rough GaN gap: 3.4 eV
```
